# Why isolated arsenic saturates when three donors bind one electron: a program that tests the result

```python
"""Arsenic clustering in silicon: 3 As+ + e-  <->  As3(2+).

Result under test: with mass action X = K C^3 n and extrinsic neutrality
n = C + 2 X, the isolated arsenic C tends to C_s = (2K)^(-1/3) when the total
arsenic C_T = C + 3 X is large.  The electron density n does not saturate.
C: isolated As+, X: clusters, n: electrons, K: formation constant.
Also tested: what Fermi statistics, holes and ion interactions do to this.
Densities inside the program are in units of 1e20 cm^-3.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq, minimize_scalar
from scipy.special import gamma
import mpmath as mp

UNIT = 1e20                       # cm^-3
K_CM9 = 2e-62                     # round model parameter, cm^9
K = K_CM9 * UNIT**3
C_SAT = (2 * K) ** (-1 / 3)
TEMPERATURE = 1273.15             # K
KT = const.k * TEMPERATURE        # J
KT_EV = KT / const.e
MASS_DOS = 1.08                   # rough, all valleys together, electron masses
N_INTRINSIC = 0.1                 # rough value at the anneal temperature
PERMITTIVITY = 11.7               # rough relative permittivity of silicon
LATTICE_NM = 0.543                # rough lattice constant of silicon


def isolated(total, electrons=1, n_i=0.0):
    """Solve mass action, atom balance and neutrality directly for C.
    'electrons' is the number of electrons bound in one cluster."""
    def imbalance(log_c):
        c = np.exp(log_c)
        x = (total - c) / 3
        charge = c + (3 - electrons) * x
        n = (charge + np.sqrt(charge**2 + 4 * n_i**2)) / 2
        return x - K * c**3 * n**electrons
    return np.exp(brentq(imbalance, -30, np.log(total) + 1e-12,
                         xtol=1e-15, rtol=1e-15, maxiter=500))


def quartic_root(total):
    """All positive roots of the eliminated equation; there must be one."""
    roots = np.roots([K, 2 * K * total, 0, 1, -total])
    positive = [r.real for r in roots if abs(r.imag) < 1e-9 and r.real > 0]
    assert len(positive) == 1
    return positive[0]


# --- Classical free energy minimum against the eliminated equation ---------
def classical_minimum(total):
    def free_energy(x):
        parts = np.array([total - 3 * x, x, total - x])
        return np.sum(parts * (np.log(parts) - 1)) - x * np.log(K)
    best = minimize_scalar(free_energy, bounds=(0, total / 3),
                           method="bounded", options={"xatol": 1e-11})
    return total - 3 * best.x


worst_classical = 0.0
for total in (1.0, 3.0, 10.0, 20.0):
    c_min = classical_minimum(total)
    worst_classical = max(worst_classical, abs(c_min / quartic_root(total) - 1))
# a minimum is located only to about the square root of machine precision
assert worst_classical < 5e-6

# --- Saturation, rate of approach, low doping, growth of n -----------------
far = isolated(1e6 * C_SAT)
assert abs(far / C_SAT - 1) < 1e-6
scaled = 50.0
s = 2 * scaled + 1
gap = 1 - isolated(scaled * C_SAT) / C_SAT
next_coefficient = (gap - 1 / s) * s**3
assert abs(next_coefficient - 2 / 3) < 0.03
grid = np.array([isolated(v) for v in np.geomspace(0.1, 1e4, 60)])
assert np.all(np.diff(grid) > 0) and np.all(grid < C_SAT)
low = 0.03 * C_SAT
assert abs((1 - isolated(low) / low) / (3 * K * low**3) - 1) < 1e-3

# --- Power of the total doping for 0, 1, 2, 3 bound electrons --------------
slopes = []
for bound in range(4):
    slopes.append(np.log(isolated(1e10, bound) / isolated(1e9, bound))
                  / np.log(10))
assert np.allclose(slopes, [1 / 3, 0, -1 / 3, 1 / 6], atol=1e-4)

# --- Holes keep the bound and the limit ------------------------------------
with_holes = np.array([isolated(v, n_i=N_INTRINSIC)
                       for v in np.geomspace(0.1, 1e6, 40)])
assert np.all(with_holes < C_SAT)
assert abs(with_holes[-1] / C_SAT - 1) < 1e-5

# --- Fermi statistics ------------------------------------------------------
NODES, WEIGHTS = np.polynomial.legendre.leggauss(200)


def fermi(order, eta):
    """Normalized Fermi-Dirac integral, tends to exp(eta) for eta << 0."""
    top = np.sqrt(max(eta, 0) + 40)
    y = top * (NODES + 1) / 2
    values = y ** (2 * order + 1) / (1 + np.exp(y**2 - eta))
    return top * np.sum(WEIGHTS * values) / gamma(order + 1)


for eta in (-1.0, 2.0):
    reference = float(mp.re(-mp.polylog(1.5, -mp.exp(eta))))
    assert abs(fermi(0.5, eta) / reference - 1) < 1e-9

N_C = 2 * (MASS_DOS * const.m_e * KT / (2 * np.pi * const.hbar**2)) ** 1.5
N_C = N_C * 1e-6 / UNIT


def degenerate_state(eta, n_c=N_C):
    """C, X, n for given reduced Fermi level, activity n_c exp(eta)."""
    n = n_c * fermi(0.5, eta)
    activity = n_c * np.exp(eta)
    c = brentq(lambda v: v + 2 * K * activity * v**3 - n, 0, n,
               xtol=1e-15, rtol=1e-14)
    return c, (n - c) / 2, n


def degenerate_eta(total, n_c=N_C):
    def excess(eta):
        c, x, _ = degenerate_state(eta, n_c)
        return c + 3 * x - total
    return brentq(excess, -20, 15, xtol=1e-13)


def degenerate_minimum(total):
    """Minimize the free energy with a Fermi gas of electrons."""
    def eta_of(n):
        return brentq(lambda e: N_C * fermi(0.5, e) - n, -20, 30, xtol=1e-13)

    def free_energy(eta):
        n = N_C * fermi(0.5, eta)
        x = total - n
        c = total - 3 * x
        gas = n * (eta + np.log(N_C)) - N_C * fermi(1.5, eta)
        return c * (np.log(c) - 1) + x * (np.log(x) - 1) + gas - x * np.log(K)
    limits = (eta_of(2 * total / 3 * (1 + 1e-6)), eta_of(total * (1 - 1e-6)))
    best = minimize_scalar(free_energy, bounds=limits, method="bounded",
                           options={"xatol": 1e-10})
    return 3 * N_C * fermi(0.5, best.x) - 2 * total


worst_fermi = 0.0
for total in (3.0, 10.0, 20.0):
    c_eq = degenerate_state(degenerate_eta(total))[0]
    worst_fermi = max(worst_fermi, abs(degenerate_minimum(total) / c_eq - 1))
assert worst_fermi < 2e-5         # again limited by locating a minimum
dilute = degenerate_state(degenerate_eta(10.0, 1e5 * N_C), 1e5 * N_C)[0]
assert abs(dilute / isolated(10.0) - 1) < 1e-4

peak = minimize_scalar(lambda e: -degenerate_state(e)[0], bounds=(-3, 8),
                       method="bounded", options={"xatol": 1e-9})
c_peak, x_peak, n_peak = degenerate_state(peak.x)
theta = fermi(0.5, peak.x) / fermi(-0.5, peak.x)
assert abs(c_peak / n_peak - (1 - 1 / theta)) < 1e-4
assert degenerate_state(degenerate_eta(50.0))[0] < 0.9 * c_peak

# --- Worked case and neglected effects -------------------------------------
TOTAL = 10.0
c0 = isolated(TOTAL)
x0 = (TOTAL - c0) / 3
n0 = c0 + 2 * x0
c_holes = isolated(TOTAL, n_i=N_INTRINSIC)
eta0 = degenerate_eta(TOTAL)
c_fd, x_fd, n_fd = degenerate_state(eta0)
excess_activity = N_C * np.exp(eta0) / n_fd

coulomb_length = const.e**2 / (4 * np.pi * const.epsilon_0 * PERMITTIVITY * KT)
coulomb_length *= 1e9             # nm
TO_NM3 = UNIT * 1e-21             # program density unit in nm^-3


def debye_energy(x, electron_weight):
    """Limiting-law free energy density over kT, nm^-3."""
    strength = (TOTAL - 3 * x) + 4 * x + electron_weight * (TOTAL - x)
    kappa = np.sqrt(4 * np.pi * coulomb_length * strength * TO_NM3)
    return -kappa**3 / (12 * np.pi)


step = 1e-4
shift_all, shift_ions = [
    (debye_energy(x0 + step, w) - debye_energy(x0 - step, w))
    / (2 * step * TO_NM3) for w in (1, 0)]
kappa_ions = np.sqrt(4 * np.pi * coulomb_length * (TOTAL + x0) * TO_NM3)
assert abs(shift_all) < 1e-6
assert abs(shift_ions / (-coulomb_length * kappa_ions / 2) - 1) < 1e-6


def doping_for(fraction):
    return brentq(lambda v: isolated(v) - fraction * C_SAT, 0.1, 1e4)


site_density = 8 / (LATTICE_NM * 1e-7) ** 3

print(f"K = {K_CM9:.1e} cm^9, T = {TEMPERATURE:.2f} K, kT = {KT_EV:.4f} eV")
print(f"Saturation density C_s = (2K)^(-1/3) = {C_SAT*UNIT:.3e} cm^-3")
print("C_T, C, X, n (all cm^-3), C/C_s, clustered fraction of As:")
for total in (1.0, 2.0, 5.0, 10.0, 20.0):
    c = isolated(total)
    x = (total - c) / 3
    print(f"  {total*UNIT:.1e} {c*UNIT:.3e} {x*UNIT:.3e} "
          f"{(c+2*x)*UNIT:.3e} {c/C_SAT:.4f} {3*x/total:.4f}")
for fraction in (0.90, 0.95):
    print(f"C_T for C = {fraction:.2f} C_s: {doping_for(fraction)*UNIT:.3e} cm^-3")
t0 = TOTAL / C_SAT
print(f"At C_T = {TOTAL*UNIT:.1e} cm^-3: t = C_T/C_s = {t0:.4f}")
print(f"  1 - C/C_s: solved {1-c0/C_SAT:.5f}, 1/(2t+1) = {1/(2*t0+1):.5f}")
print(f"C/C_s at C_T = 1e6 C_s: {far/C_SAT:.8f}")
print(f"Coefficient of (2t+1)^-3 at t = {scaled:.0f}: {next_coefficient:.4f}")
print("Powers of C_T for 0,1,2,3 bound electrons: "
      + ", ".join(f"{v:.4f}" for v in slopes))
print(f"Largest relative difference, classical minimum: {worst_classical:.1e}")
print(f"Largest relative difference, Fermi minimum: {worst_fermi:.1e}")
print(f"Neglected effects at C_T = {TOTAL*UNIT:.1e} cm^-3:")
print(f"  n at anneal, no capture: {n0*UNIT:.3e} cm^-3")
print(f"  n after two-electron capture per cluster: {(n0-2*x0)*UNIT:.3e} cm^-3")
print(f"  intrinsic density (rough input): {N_INTRINSIC*UNIT:.1e} cm^-3")
print(f"  relative change of C by holes: {c_holes/c0-1:.2e}")
print(f"  DOS mass (rough input): {MASS_DOS:.2f} m_e, N_c = {N_C*UNIT:.3e} cm^-3")
print(f"  Fermi statistics: eta = {eta0:.3f}, n = {n_fd*UNIT:.3e} cm^-3")
print(f"  Fermi statistics: activity/n = {excess_activity:.3f}")
print(f"  Fermi statistics: C = {c_fd*UNIT:.3e} cm^-3, ratio {c_fd/c0:.3f}")
print(f"  band-edge lowering that offsets activity/n: "
      f"{KT_EV*np.log(excess_activity):.3f} eV")
print(f"Fermi maximum of C: {c_peak*UNIT:.3e} cm^-3 at C_T = "
      f"{(c_peak+3*x_peak)*UNIT:.3e} cm^-3")
print(f"  there n = {n_peak*UNIT:.3e} cm^-3, C/n = {c_peak/n_peak:.4f}, "
      f"Theta = {theta:.4f}")
for total in (20.0, 50.0):
    c = degenerate_state(degenerate_eta(total))[0]
    print(f"  Fermi C at C_T = {total*UNIT:.1e} cm^-3: {c*UNIT:.3e} cm^-3")
print(f"Relative permittivity (rough input): {PERMITTIVITY:.1f}")
print(f"  Coulomb length e^2/(4 pi eps kT): {coulomb_length:.3f} nm")
print(f"  ion-only screening length: {1/kappa_ions:.3f} nm")
print(f"  mean As spacing C_T^(-1/3): {(TOTAL*TO_NM3)**(-1/3):.3f} nm")
print(f"  reaction shift, all charges: {abs(shift_all):.1e} kT")
print(f"  reaction shift, ions only: {shift_ions:.3f} kT")
print(f"  cube root of exp(ion-only shift), for this C_T and ideal X only, not a rescaled C_s: {np.exp(shift_ions/3):.3f}")
print(f"Lattice constant (rough input): {LATTICE_NM:.3f} nm")
print(f"  As fraction of lattice sites: {TOTAL*UNIT/site_density:.4f}")
print("OK")
```

It prints:

```
K = 2.0e-62 cm^9, T = 1273.15 K, kT = 0.1097 eV
Saturation density C_s = (2K)^(-1/3) = 2.924e+20 cm^-3
C_T, C, X, n (all cm^-3), C/C_s, clustered fraction of As:
  1.0e+20 9.495e+19 1.683e+18 9.832e+19 0.3247 0.0505
  2.0e+20 1.569e+20 1.435e+19 1.856e+20 0.5367 0.2153
  5.0e+20 2.242e+20 9.194e+19 4.081e+20 0.7667 0.5517
  1.0e+21 2.547e+20 2.484e+20 7.516e+20 0.8711 0.7453
  2.0e+21 2.724e+20 5.759e+20 1.424e+21 0.9317 0.8638
C_T for C = 0.90 C_s: 1.325e+21 cm^-3
C_T for C = 0.95 C_s: 2.783e+21 cm^-3
At C_T = 1.0e+21 cm^-3: t = C_T/C_s = 3.4200
  1 - C/C_s: solved 0.12887, 1/(2t+1) = 0.12755
C/C_s at C_T = 1e6 C_s: 0.99999950
Coefficient of (2t+1)^-3 at t = 50: 0.6634
Powers of C_T for 0,1,2,3 bound electrons: 0.3333, 0.0000, -0.3333, 0.1667
Largest relative difference, classical minimum: 4.8e-08
Largest relative difference, Fermi minimum: 7.9e-08
Neglected effects at C_T = 1.0e+21 cm^-3:
  n at anneal, no capture: 7.516e+20 cm^-3
  n after two-electron capture per cluster: 2.547e+20 cm^-3
  intrinsic density (rough input): 1.0e+19 cm^-3
  relative change of C by holes: -5.12e-05
  DOS mass (rough input): 1.08 m_e, N_c = 2.462e+20 cm^-3
  Fermi statistics: eta = 2.094, n = 7.297e+20 cm^-3
  Fermi statistics: activity/n = 2.740
  Fermi statistics: C = 1.891e+20 cm^-3, ratio 0.742
  band-edge lowering that offsets activity/n: 0.111 eV
Fermi maximum of C: 1.962e+20 cm^-3 at C_T = 6.370e+20 cm^-3
  there n = 4.901e+20 cm^-3, C/n = 0.4004, Theta = 1.6677
  Fermi C at C_T = 2.0e+21 cm^-3: 1.517e+20 cm^-3
  Fermi C at C_T = 5.0e+21 cm^-3: 7.245e+19 cm^-3
Relative permittivity (rough input): 11.7
  Coulomb length e^2/(4 pi eps kT): 1.122 nm
  ion-only screening length: 0.238 nm
  mean As spacing C_T^(-1/3): 1.000 nm
  reaction shift, all charges: 0.0e+00 kT
  reaction shift, ions only: -2.353 kT
  cube root of exp(ion-only shift), for this C_T and ideal X only, not a rescaled C_s: 0.456
Lattice constant (rough input): 0.543 nm
  As fraction of lattice sites: 0.0200
OK
```
